# Bending of a free plate with a temperature drop through its thickness: a numerical check

```python
"""Free plate with a linear temperature drop through its thickness.

Result under test: in small-displacement elasticity the plate is stress-free
and bends in both directions with curvature kappa = alpha*dT/h.
Symbols: E Young's modulus, nu Poisson's ratio, alpha expansion coefficient,
h thickness, dT temperature of hot face minus cold face, a disc radius,
z distance from the mid-plane towards the hot face. SI units.
A second result is the small stress left by the stretching of a shallow cap.
"""
import numpy as np
import sympy as sp

E, nu, alpha = 100e9, 0.25, 1e-5
h, dT, a = 1e-3, 10.0, 10e-3
theta0 = 5.0  # mid-plane temperature excess over the reference, K

kappa = alpha * dT / h
rise = kappa * a**2 / 2
flat_stress = E * alpha * dT / (2 * (1 - nu))

# Isotropic stiffness, order xx, yy, zz, yz, xz, xy (engineering shears)
lam = E * nu / ((1 + nu) * (1 - 2 * nu))
mu = E / (2 * (1 + nu))
C = np.diag([2 * mu] * 3 + [mu] * 3)
C[:3, :3] += lam

# ---- Energy minimization in a free block, lengths in units of h ----
powers = [(i, j, k) for i in range(5) for j in range(5) for k in range(5)
          if i + j + k <= 4]
n = len(powers)
g, gw = np.polynomial.legendre.leggauss(6)
half = np.array([1.0, 0.8, 0.5])
X, Y, Z = [q.ravel() for q in np.meshgrid(*(s * g for s in half),
                                          indexing="ij")]
W = np.einsum("i,j,k->ijk", gw, gw, gw).ravel() * half.prod()


def monomial_derivative(p, orders, point):
    """Derivative of x^i y^j z^k, with the given order along each axis."""
    value = 1.0
    for exponent, order, coordinate in zip(p, orders, point):
        for _ in range(order):
            value = value * exponent
            exponent -= 1
        value = value * coordinate ** max(exponent, 0)
    return value


B = np.zeros((len(X), 6, 3 * n))
for m, p in enumerate(powers):
    dx, dy, dz = [monomial_derivative(p, o, (X, Y, Z))
                  for o in ((1, 0, 0), (0, 1, 0), (0, 0, 1))]
    ux, uy, uz = m, n + m, 2 * n + m
    B[:, 0, ux], B[:, 1, uy], B[:, 2, uz] = dx, dy, dz
    B[:, 3, uy], B[:, 3, uz] = dz, dy
    B[:, 4, ux], B[:, 4, uz] = dz, dx
    B[:, 5, ux], B[:, 5, uy] = dy, dx


def relax(theta):
    """Minimize elastic energy; return coefficients, largest sampled stress."""
    thermal = np.zeros((len(X), 6))
    thermal[:, :3] = alpha * theta[:, None]
    root = np.linalg.cholesky(C / E).T
    weight = np.sqrt(W)
    A = np.einsum("ab,qbm->qam", root, B) * weight[:, None, None]
    rhs = (thermal @ root.T) * weight[:, None]
    coef = np.linalg.lstsq(A.reshape(-1, 3 * n), rhs.ravel(), rcond=1e-11)[0]
    stress = (B @ coef - thermal) @ C
    return coef, np.abs(stress).max()


coef, stress_linear = relax(theta0 + dT * Z)
points = [(0.0, 0.0, 0.0), (0.7, -0.5, 0.0), (-0.9, 0.6, 0.0)]


def second_derivative(orders, point):
    return sum(c * monomial_derivative(p, orders, point)
               for c, p in zip(coef[2 * n:], powers))


for point in points:
    assert abs(-second_derivative((2, 0, 0), point) / h / kappa - 1) < 1e-7
    assert abs(-second_derivative((0, 2, 0), point) / h / kappa - 1) < 1e-7
    assert abs(second_derivative((1, 1, 0), point) / h / kappa) < 1e-7
curv_x = -second_derivative((2, 0, 0), points[0]) / h
curv_y = -second_derivative((0, 2, 0), points[0]) / h
assert stress_linear < 1e-7 * flat_stress

# Control: a quadratic term of the same size must leave stress.
# A stress-free displacement, if it existed, would be cubic: in the basis.
_, stress_curved = relax(theta0 + dT * Z + dT * Z**2)
assert stress_curved > 1e-2 * flat_stress

# ---- Symbolic check of the displacement field ----
x, y, z, al, t0, D, H = sp.symbols("x y z alpha theta0 D H")
k = al * D / H
r = sp.Matrix([x, y, z])
u = sp.Matrix([al * t0 * x + k * x * z, al * t0 * y + k * y * z,
               al * t0 * z + k * (z**2 - x**2 - y**2) / 2])
grad = u.jacobian(r)
strain_error = (grad + grad.T) / 2 - al * (t0 + D * z / H) * sp.eye(3)
assert strain_error.applyfunc(sp.simplify) == sp.zeros(3)

# ---- Compatibility: six conditions on the six second derivatives ----
s = sp.symbols("s0:6")
hessian = sp.Matrix([[s[0], s[3], s[4]], [s[3], s[1], s[5]],
                     [s[4], s[5], s[2]]])
theta_general = (r.T * hessian * r)[0] / 2


def curl_rows(M):
    return sp.Matrix(3, 3, lambda i, j: sum(
        sp.LeviCivita(j, p, q) * sp.diff(M[i, q], r[p])
        for p in range(3) for q in range(3)))


incompatibility = curl_rows(curl_rows(theta_general * sp.eye(3)).T)
conditions = sp.Matrix([sp.expand(c) for c in incompatibility])
rank = conditions.jacobian(sp.Matrix(s)).rank()
assert rank == 6  # only vanishing second derivatives are compatible

# ---- Hot-face stress if held flat, from the full stiffness matrix ----
e_plane = -alpha * dT / 2
e_normal = -(C[2, 0] + C[2, 1]) * e_plane / C[2, 2]
hot_face = C[0, :3] @ np.array([e_plane, e_plane, e_normal])
assert abs(hot_face / (-flat_stress) - 1) < 1e-12

# ---- Stretching of a disc forced into the cap w = -kappa r^2/2 ----
odd = np.array([1, 3, 5, 7])
gr, wr = np.polynomial.legendre.leggauss(12)
rho, wr = (gr + 1) / 2, wr / 2
plane = E / (1 - nu**2) * np.array([[1, nu], [nu, 1]])


def disc_strain(q):
    """Basis strains (radial, hoop) and the strain due to the slope."""
    base = q[:, None] ** (odd - 1)
    slope = np.stack([(kappa * a * q)**2 / 2, 0 * q], axis=1)
    return np.stack([odd * base, base], axis=1), slope


basis, slope = disc_strain(rho)
root2 = np.linalg.cholesky(plane / E).T
weight = np.sqrt(wr * rho)
A2 = np.einsum("ab,qbm->qam", root2, basis) * weight[:, None, None]
b2 = -(slope @ root2.T) * weight[:, None]
c2 = np.linalg.lstsq(A2.reshape(-1, len(odd)), b2.ravel(), rcond=None)[0]
q = np.array([0.0, 0.5, 1.0])
basis, slope = disc_strain(q)
disc_stress = (basis @ c2 + slope) @ plane
scale = E * kappa**2 * a**2 / 16
formula = scale * np.stack([1 - q**2, 1 - 3 * q**2], axis=1)
assert np.abs(disc_stress - formula).max() < 1e-8 * scale
ratio = abs(disc_stress[2, 1]) / abs(hot_face)
assert abs(ratio / ((1 - nu) / 2 * rise / h) - 1) < 1e-8

print("INPUTS (round model parameters)")
print(f"Young's modulus E = {E/1e9:.0f} GPa")
print(f"Poisson's ratio nu = {nu:.2f}")
print(f"expansion coefficient alpha = {alpha:.1e} 1/K")
print(f"thickness h = {h*1e3:.1f} mm")
print(f"temperature drop dT = {dT:.1f} K")
print(f"mid-plane temperature excess theta0 = {theta0:.1f} K")
print(f"disc radius a = {a*1e3:.1f} mm")
print("BENDING")
print(f"strain difference alpha*dT = {alpha*dT:.2e}")
print(f"curvature alpha*dT/h = {kappa:.4f} 1/m")
print(f"bending radius = {1/kappa:.3f} m")
print(f"rise of disc centre over rim = {rise*1e6:.3f} micrometre")
print(f"rise / thickness = {rise/h:.4f}")
print("FREE BLOCK, 3D ENERGY MINIMIZATION")
print(f"block sides / h = {2*half[0]:.1f}, {2*half[1]:.1f}, {2*half[2]:.1f}")
print(f"highest polynomial degree = {max(sum(p) for p in powers)}")
print(f"curvature along x = {curv_x:.6f} 1/m")
print(f"curvature along y = {curv_y:.6f} 1/m")
print(f"largest sampled stress / held-flat stress = {stress_linear/flat_stress:.1e}")
print("same block with extra term dT*(z/h)^2:")
print(f"largest sampled stress (nonzero, not converged) = {stress_curved/1e6:.2f} MPa")
print(f"independent compatibility conditions = {rank}")
print("COMPARISON AND LIMIT")
print(f"hot-face stress if held flat = {hot_face/1e6:.3f} MPa")
print(f"disc leftover stress, centre = {disc_stress[0,0]/1e6:.5f} MPa")
print(f"disc leftover hoop stress, rim = {disc_stress[2,1]/1e6:.5f} MPa")
print(f"rim leftover / held-flat stress = {ratio:.6f}")
print("checks complete")
```

Running it gives:

```
INPUTS (round model parameters)
Young's modulus E = 100 GPa
Poisson's ratio nu = 0.25
expansion coefficient alpha = 1.0e-05 1/K
thickness h = 1.0 mm
temperature drop dT = 10.0 K
mid-plane temperature excess theta0 = 5.0 K
disc radius a = 10.0 mm
BENDING
strain difference alpha*dT = 1.00e-04
curvature alpha*dT/h = 0.1000 1/m
bending radius = 10.000 m
rise of disc centre over rim = 5.000 micrometre
rise / thickness = 0.0050
FREE BLOCK, 3D ENERGY MINIMIZATION
block sides / h = 2.0, 1.6, 1.0
highest polynomial degree = 4
curvature along x = 0.100000 1/m
curvature along y = 0.100000 1/m
largest sampled stress / held-flat stress = 7.4e-15
same block with extra term dT*(z/h)^2:
largest sampled stress (nonzero, not converged) = 1.50 MPa
independent compatibility conditions = 6
COMPARISON AND LIMIT
hot-face stress if held flat = -6.667 MPa
disc leftover stress, centre = 0.00625 MPa
disc leftover hoop stress, rim = -0.01250 MPa
rim leftover / held-flat stress = 0.001875
checks complete
```
